# Energies and Shear Stability of Classical Two-Dimensional Wigner Lattices

**Setting.** Classical point electrons of charge $-e$ and mass $m$ occupy the sites $\mathbf R$ of an infinite planar Bravais lattice with areal density $n$. A rigid, uniform, neutralizing background fills the same plane. Gaussian units are used, and $r_s$ is defined by

$$r_s a_B=\frac{1}{\sqrt{\pi n}},\qquad a_B=\frac{\hbar^2}{me^2},\qquad 1\ \text{hartree}=\frac{e^2}{a_B}.$$

Quantum motion, exchange and temperature are left out until part (f). Density is held fixed whenever two lattices are compared.

## (a) A convergent energy formula

**Question.** Define the energy per electron with the interaction $e^2\exp(-\alpha r^2)/r$, letting $\alpha\to0$ at the end. Reduce it to one rapidly convergent sum over lattice vectors.

**Answer.** With the cutoff in place, each contribution is finite. Write $v_\alpha(r)=e^2\exp(-\alpha r^2)/r$ and $I=n\int d^2r\,v_\alpha(r)$. Per electron, the electron-electron energy is $\frac12\sum_{\mathbf R\ne0}v_\alpha(R)$, the electron-background energy is $-I$, and the background-background energy is $+\frac12 I$. Hence

$$E=\lim_{\alpha\to0}\frac12\Big[\sum_{\mathbf R\neq0}v_\alpha(R)-n\int d^2r\,v_\alpha(r)\Big].$$

Now split the Coulomb interaction with a parameter $\eta>0$:

$$\frac1r=\frac{\operatorname{erfc}(\eta r)}r+\frac{\operatorname{erf}(\eta r)}r .$$

The first part is short-ranged, so $\alpha$ can be set to zero at once. Its background integral is

$$n\int d^2r\,\frac{\operatorname{erfc}(\eta r)}r=2\pi n\int_0^\infty\operatorname{erfc}(\eta r)\,dr=\frac{2\sqrt\pi\,n}{\eta}.$$

The second part is smooth at the origin, where it equals $2\eta/\sqrt\pi$. Its Fourier transform follows from

$$\frac{\operatorname{erf}(\eta r)}r=\frac2{\sqrt\pi}\int_0^\eta e^{-r^2t^2}dt .$$

The planar transform of $e^{-r^2t^2}$ is $(\pi/t^2)e^{-G^2/4t^2}$. Substituting $w=G/2t$, so that $dt/t^2=-(2/G)\,dw$, gives

$$2\sqrt\pi\int_0^\eta\frac{dt}{t^2}e^{-G^2/4t^2}
=\frac{4\sqrt\pi}{G}\int_{G/2\eta}^\infty e^{-w^2}dw
=\frac{2\pi}{G}\operatorname{erfc}\frac{G}{2\eta}.$$

Poisson summation turns the smooth sum over all $\mathbf R$ into $n$ times the sum of this transform over reciprocal vectors $\mathbf G$. The background removes $\mathbf G=0$. The cutoff merely smears the transform over a width of order $\sqrt\alpha$, which has no effect at $\mathbf G\ne0$ as $\alpha\to0$. The term $\mathbf R=0$, included for Poisson summation, must be subtracted again. Therefore

$$E=\frac{e^2}2\Big[\sum_{\mathbf R\ne0}\frac{\operatorname{erfc}(\eta R)}R+2\pi n\sum_{\mathbf G\ne0}\frac{\operatorname{erfc}(G/2\eta)}G-\frac{2\sqrt\pi n}\eta-\frac{2\eta}{\sqrt\pi}\Big].$$

In two dimensions the reciprocal basis is $\mathbf b_1=2\pi n\,\mathbf a_2\times\hat{\mathbf z}$, $\mathbf b_2=2\pi n\,\hat{\mathbf z}\times\mathbf a_1$. The reciprocal lattice is thus the direct lattice turned by $90^\circ$ and multiplied by $2\pi n$. Choose $\eta=\sqrt{\pi n}$. For $G=2\pi nR$ we have $G/2\eta=\sqrt{\pi n}\,R$ and $2\pi n/G=1/R$, so the two sums are equal. Each of the two subtracted terms is $2\sqrt n$. With $\mathbf s=\sqrt n\,\mathbf R$,

$$E=e^2\sqrt n\Big[\sum_{\mathbf s\ne0}\frac{\operatorname{erfc}(\sqrt\pi s)}s-2\Big],\qquad e^2\sqrt n=\frac1{\sqrt\pi}\,\frac{\text{hartree}}{r_s}. \tag{1}$$

This holds for every planar Bravais lattice.

## (b) The two lattice energies

**Question.** Evaluate (1) for the square and triangular lattices.

**Answer.** All contributions below are in hartree$/r_s$. The constant is $-2/\sqrt\pi=-1.128379$. A shell of $N$ sites at distance $s$ adds $N\operatorname{erfc}(\sqrt\pi s)/(\sqrt\pi s)$.

For the square lattice the first shells lie at $s=1,\sqrt2,2$, with four sites each:

$$-1.128379+0.02751+0.0006267+0.0000006\simeq-1.1002 .$$

For the triangular lattice of spacing $b$, the cell area $\sqrt3\,b^2/2=1/n$ gives $s_1=(2/\sqrt3)^{1/2}=1.07457$. The next shells are at $\sqrt3\,s_1$ and $2s_1$, with six sites each:

$$-1.128379+0.02227+0.0000056+0.0000001\simeq-1.1061 .$$

Terms fall off as $e^{-\pi s^2}/s^2$, so a few shells suffice. Carried to more digits,

$$E_{\rm tri}=-\frac{1.106103}{r_s}\ \text{hartree},\qquad E_{\rm sq}=-\frac{1.100244}{r_s}\ \text{hartree}.$$

As a separate test, the defining expression was summed directly at $\alpha/n=0.02,\,0.01,\,0.005$ and extrapolated to $\alpha=0$. It gave the same six decimals for both lattices.

The constant dominates and is common to all lattices. The difference, $0.005858/r_s$ hartree, is about 0.5% of the energy. In the sum (1) it comes mainly from the nearest shell, where six terms at $s=1.075$ total less than four at $s=1$. This is a property of the rapidly decaying function in (1), not of the bare repulsion, for which $6/1.075>4$. The calculation ranks these two lattices and does not prove that no other arrangement is lower.

## (c) Shearing the square lattice

**Question.** Slide the rows of the square lattice over one another at fixed row spacing, so that $x\to x+\gamma y$. Find the energy change for any $\gamma$ and decide whether the lattice is stable against this shear.

**Answer.** Let $a=1/\sqrt n$. An electron at distance $D$ from a row, with offset $x$ along it, has interaction energy $e^2\sum_i[D^2+(x+ia)^2]^{-1/2}$. Its average over $x$ diverges logarithmically, but it does not depend on the offset, and the background compensates it. The part that varies has Fourier coefficients

$$\frac{e^2}a\int_{-\infty}^{\infty}\frac{\cos qx\,dx}{\sqrt{x^2+D^2}},\qquad q=\frac{2\pi k}a,\quad k\ne0.$$

To evaluate the integral for $q>0$, use $1/\rho=(2/\sqrt\pi)\int_0^\infty e^{-\rho^2t^2}dt$ with $\rho^2=x^2+D^2$. The Gaussian integral over $x$ is $(\sqrt\pi/t)e^{-q^2/4t^2}$, which leaves

$$2\int_0^\infty\frac{dt}t\,e^{-D^2t^2-q^2/4t^2}
=\int_{-\infty}^\infty dw\,e^{-qD\cosh w}=2K_0(qD).$$

The substitution was $t=\sqrt{q/2D}\,e^{w/2}$. The last equality is the integral representation of the modified Bessel function, and it shows that $K_0>0$. Combining $k$ and $-k$, the varying interaction with the row at distance $ja$ is

$$\phi_j(x)=\frac{4e^2}a\sum_{k\ge1}K_0(2\pi kj)\cos\frac{2\pi kx}a,\qquad j\ge1. \tag{2}$$

The shear shifts row $j$ by $j\gamma a$. The energies within a row, the row spacings and the background density are unchanged. The factor $\frac12$ for pair counting cancels against the two rows at $\pm j$, and $\cos2z-1=-2\sin^2z$. Thus

$$E(\gamma)-E(0)=-\frac{8e^2}a\sum_{j,k\ge1}K_0(2\pi kj)\sin^2(\pi kj\gamma). \tag{3}$$

Every term is negative or zero, and the term $j=k=1$ is strictly negative unless $\gamma$ is an integer, when the lattice has been restored. The square lattice is therefore a maximum of energy along the entire shear path. It is unstable, with no barrier.

For small $\gamma$, set $E(\gamma)-E(0)\simeq\frac12C_{\rm sh}\gamma^2$. Replacing the sine by its argument gives

$$C_{\rm sh}=-\frac{16\pi^2e^2}a\sum_{j,k\ge1}j^2k^2K_0(2\pi kj). \tag{4}$$

With $K_0(2\pi)=9.1658\times10^{-4}$ and $K_0(4\pi)=1.2212\times10^{-6}$, the term $j=k=1$ contributes $0.1447$ to $-C_{\rm sh}$ in units of $e^2/a$. The terms $(1,2)$ and $(2,1)$ together add $0.0015$. Since $e^2/a=e^2\sqrt n$, division by $\sqrt\pi$ gives

$$C_{\rm sh}=-\frac{0.0825}{r_s}\ \text{hartree}.$$

The physical reason is visible in (2): all cosines peak at $x=0$. In the square lattice each electron faces the electrons of the adjacent rows, at the offset of greatest repulsion. At $\gamma=\frac12$ it faces gaps in the nearest rows, and (3) gives a gain of $0.004137/r_s$ hartree.

## (d) The unstable motion

**Question.** Displace whole rows along their length with wavevector $q$ perpendicular to them. Find the squared frequency and its long-wavelength limit.

**Answer.** Let row $p$ have displacement $u_p$. The background is uniform along the rows and exerts no force in that direction. The force on an electron from row $p+j$ is $-\phi_{|j|}'(u_p-u_{p+j})$. Linearizing,

$$m\ddot u_p=-\sum_{j\ne0}W_{|j|}(u_p-u_{p+j}),\qquad
W_j=\phi_j''(0)=-\frac{16\pi^2e^2}{a^3}\sum_{k\ge1}k^2K_0(2\pi kj).$$

For $u_p\propto e^{i(qpa-\omega t)}$, the terms $\pm j$ combine to give

$$m\omega^2=2\sum_{j\ge1}W_j(1-\cos qja)
=-\frac{32\pi^2e^2}{a^3}\sum_{j,k\ge1}(1-\cos qja)\,k^2K_0(2\pi kj). \tag{5}$$

This is negative for all $0<|q|\le\pi/a$. The displacements contain a part growing as $e^{|\omega|t}$ in the linear regime.

As $q\to0$, $1-\cos qja\to q^2j^2a^2/2$, and comparison with (4) gives $m\omega^2\to C_{\rm sh}q^2$. The growth rate is then proportional to $|q|$, as expected of an elastic instability. No density change accompanies this transverse motion, so no long-range restoring field appears. At the zone edge, where adjacent rows move oppositely,

$$m\omega^2=-0.5821\,\frac{e^2}{a^3}.$$

Equation (5) concerns one direction of $\mathbf q$ and one polarization. A single unstable mode is enough to exclude mechanical stability.

## (e) Stretching, and the triangular lattice

**Question.** Consider also the stretch $x\to e^{\epsilon/2}x$, $y\to e^{-\epsilon/2}y$. Relate its stiffness $C_{\rm st}$ to $C_{\rm sh}$ for both lattices. What happens on the way from the square to the triangular lattice?

**Answer.** Measure energies in $e^2\sqrt n$ and lengths in $1/\sqrt n$. Put $Q=s^2=x^2+y^2$ and $F(Q)=\operatorname{erfc}(\sqrt{\pi Q})/\sqrt Q$, so that $E=\sum F-2$, with sums over nonzero sites. At zero strain,

- shear: $dQ/d\gamma=2xy$ and $d^2Q/d\gamma^2=2y^2$;
- stretch: $dQ/d\epsilon=x^2-y^2$ and $d^2Q/d\epsilon^2=Q$.

The chain rule gives

$$C_{\rm sh}=\sum\big[2y^2F'+4x^2y^2F''\big],\qquad C_{\rm st}=\sum\big[QF'+(x^2-y^2)^2F''\big].$$

In both lattices, rotational symmetry makes the average of $2y^2$ over a shell equal to $Q$. Since $4x^2y^2+(x^2-y^2)^2=Q^2$,

$$C_{\rm sh}+C_{\rm st}=\sum\big(2QF'+Q^2F''\big).$$

Differentiation gives

$$F'=-\frac{\operatorname{erfc}(\sqrt{\pi Q})}{2Q^{3/2}}-\frac{e^{-\pi Q}}Q,\qquad
F''=\frac{3\operatorname{erfc}(\sqrt{\pi Q})}{4Q^{5/2}}+e^{-\pi Q}\Big(\frac\pi Q+\frac3{2Q^2}\Big),$$

and hence

$$2QF'+Q^2F''=-\tfrac14F+e^{-\pi Q}\big(\pi Q-\tfrac12\big).$$

The last sum follows from Poisson summation. Let $\theta(t)=\sum e^{-\pi tQ}$, now including the origin. Because the reciprocal lattice is the rotated direct lattice, $\theta(t)=\theta(1/t)/t$. Differentiating at $t=1$ gives $\theta'(1)=-\theta(1)-\theta'(1)$, or $\theta'(1)=-\theta(1)/2$. This means $\sum e^{-\pi Q}(\pi Q-\frac12)=0$ with the origin included. The origin contributes $-\frac12$, so the nonzero sites contribute $+\frac12$. With $\sum F=E+2$,

$$C_{\rm sh}+C_{\rm st}=-\tfrac14(E+2)+\tfrac12=-\frac E4 . \tag{6}$$

This relation is homogeneous in energy and holds in any energy unit. For the square lattice, in hartree$/r_s$, $C_{\rm st}=0.27506+0.08253=0.3576$. The lattice resists stretching along its axes while yielding to shear along its rows.

In the triangular lattice let $\varphi$ be the polar angle of a site. Then $4x^2y^2=Q^2\sin^22\varphi$ and $(x^2-y^2)^2=Q^2\cos^22\varphi$. Their difference is proportional to $\cos4\varphi$, which sums to zero over six sites related by $60^\circ$ rotations. The two stiffnesses are equal, and (6) gives

$$C_{\rm sh}=C_{\rm st}=-\frac{E_{\rm tri}}8=\frac{0.1383}{r_s}\ \text{hartree}>0.$$

The same average holds for a stretch along any axis. To second order, a small shear at fixed area is such a stretch combined with a rotation. The triangular lattice is therefore stable against small uniform strains at fixed area.

Finite differences of the directly summed energy, with strain step 0.04, test these results. In hartree$/r_s$ they give $-0.08253$ and $0.35760$ for shear and stretch of the square lattice, and $0.13826$ for both strains of the triangular lattice.

Shear at fixed row spacing does not reach the triangular lattice: at $\gamma=\frac12$ the row spacing is still $a$, whereas equilateral triangles need $\sqrt3/2$ times the spacing within the row. A rhombus with equal sides and fixed area makes both adjustments. At angles $90^\circ,80^\circ,70^\circ,60^\circ$ its energies are $-1.100244,-1.101438,-1.104236,-1.106103$ hartree$/r_s$. The energy also fell at every $5^\circ$ step computed between the end points.

## (f) Electrons in a semiconductor monolayer

**Question.** Apply the results to electrons in monolayer MoSe$_2$ surrounded by hexagonal boron nitride. Take $n=10^{11}\ \text{cm}^{-2}$, mass $m^*=0.7m_e$, dielectric constant $\kappa=4.5$, a gate at 30 nm and a temperature of 1 K. Judge what the classical model omits.

**Answer.** These are rough values for the regime in which signs of electron crystallization have been reported in such monolayers. Replace $e^2$ by $e^2/\kappa$ and $m$ by $m^*$. The effective Bohr radius is 0.3402 nm and the effective hartree 940.6 meV. As $n=10^{-3}\ \text{nm}^{-2}$,

$$r_s=\frac1{0.3402\sqrt{\pi\times10^{-3}}}=52.44,\qquad \frac{940.6\ \text{meV}}{52.44}\simeq17.94\ \text{meV}.$$

Multiplication by the coefficients of part (b) gives $-19.84$ meV for the triangular lattice and $-19.73$ meV for the square, a difference of 0.105 meV per electron. The inputs are rough, and the extra digits serve only to resolve this small difference. The square spacing is 31.6 nm. From (5), the zone-edge disturbance grows by a factor $e$ in

$$|\omega|^{-1}=\Big(\frac{\kappa m^*a^3}{0.5821\,e^2}\Big)^{1/2}=0.82\ \text{ps}.$$

Of the omissions estimated here, the most serious is quantum motion. The harmonic zero-point energy of the triangular lattice, averaged over a $12\times12$ mesh of wavevectors, is about $0.81/r_s^{3/2}$ hartree, or 2.0 meV here. All squared frequencies on that mesh were positive. This energy raises the total by about 10% of its magnitude and is 19 times the classical lattice difference. Most of it, however, is common to any lattice at this density; what enters a ranking of two lattices is the difference of their quantum energies. Variational Gaussian orbitals on the sites, for example, increase the square-minus-triangular difference by about 20% here and keep its sign. The classical difference is thus accurate only to tens of percent, and it says nothing about the liquid, which quantum Monte Carlo studies find to replace the crystal below $r_s$ of roughly 30 to 37. The square lattice has no real harmonic zero-point energy to compare, because some of its frequencies are imaginary. The instability proved above belongs to the classical lattice.

The ratio of the triangular zero-point energy to the classical difference is $0.81/(0.005858\sqrt{r_s})$. It falls to one near $r_s\simeq2\times10^4$. This compares a total energy with a difference, so it is not the density required for the classical ranking to hold.

At 1 K, $k_BT=0.086$ meV is close to the lattice difference, though the Coulomb scale $e^2/(\kappa r_sa_B^*)$, with $a_B^*$ the effective Bohr radius, is 208 times larger. That ratio is not far from melting. The dislocation-unbinding estimate $k_BT_m=nC_{\rm sh}b^2/4\pi$ with the bare triangular stiffness of part (e) gives 2.6 K. The classical crystal is known to melt at a ratio near 130 to 140, about 1.5 K here, and quantum motion lowers this further. Gaussian orbitals with the root-mean-square phonon frequency have a neighbour overlap of about $3\times10^{-3}$. This choice gives a narrow orbital; a width taken from the harmonic mean-square displacement raises the overlap to about $3\times10^{-2}$. Either value is only a rough sign that exchange is weak.

Two electrostatic corrections are small. The layer's own polarizability, with an assumed screening length $r_0=1$ nm, changes $1/r$ to about $1/r-r_0^2/r^3$ at large distance and shifts the square-minus-triangular difference by $-0.7\%$. A metallic gate at distance $D$ multiplies each Fourier component of the interaction by $1-e^{-2GD}$ and shifts that difference by $-0.06\%$. It also softens the long-wavelength longitudinal modes and lowers the triangular zero-point energy by about 2%, or 0.035 meV. If the neutralizing charge sits on the gate, there is also a charging energy of $2\pi ne^2D/\kappa$ per electron. It is about 60 meV here, larger than the magnitude of the lattice energy, but it is the same for both lattices and does not affect their ranking. Disorder and the dielectric anisotropy of boron nitride have not been sized. The numerical output below lists the main values used.

## Calculated quantities

```
ENERGIES AND STIFFNESSES (unit: hartree/r_s per electron)
triangular energy                 -1.106103
square energy                     -1.100244
square minus triangular           0.005858
constant term -2/sqrt(pi)         -1.128379
square shell s=1.00000 N=4: 2.751e-02
square shell s=1.41421 N=4: 6.267e-04
square shell s=2.00000 N=4: 6.039e-07
triangular shell s=1.07457 N=6: 2.227e-02
triangular shell s=1.86121 N=6: 5.603e-06
triangular shell s=2.14914 N=6: 1.128e-07
square by cutoff definition       -1.100244
triangular by cutoff definition   -1.106103
K0(2 pi), K0(4 pi) (no unit)      9.1658e-04 1.2212e-06
energy change at shear 0.1        -0.000399
energy change at shear 0.5        -0.004137
square shear stiffness, formula   -0.08253
square shear stiffness, numeric   -0.08253
square stretch stiffness, numeric 0.35760
square -E/4                       0.27506
triangular shear, numeric         0.13826
triangular stretch, numeric       0.13826
triangular -E/8                   0.13826
rhombus angle 90 deg: energy    -1.100244
rhombus angle 80 deg: energy    -1.101438
rhombus angle 70 deg: energy    -1.104236
rhombus angle 60 deg: energy    -1.106103
zone-edge m omega^2 (e^2/a^3)     -0.5821
lowest triangular m omega^2 on mesh (e^2 n^1.5) 0.0246
zero-point energy (hartree/r_s^1.5) 0.81
EXAMPLE: rough MoSe2 regime
density 1.0e+11 cm^-2, mass 0.7 m_e, kappa 4.5
gate distance 30 nm, layer length 1.0 nm, T 1.0 K
effective Bohr radius             0.3402 nm
r_s (no unit)                     52.4
effective hartree                 940.6 meV
square, triangular spacing        31.62 33.98 nm
triangular energy                 -19.839 meV
square energy                     -19.733 meV
square minus triangular           0.1051 meV
zone-edge growth time 1/rate      0.822 ps
zero-point energy, triangular     2.02 meV
thermal energy kT                 0.0862 meV
coupling e^2/(kappa r_s a_B kT)   208
neighbour orbital overlap (rough) 2.8e-03
layer shift / lattice difference  -0.68 %
gate shift / lattice difference   -0.055 %
```
